\section*{Why polar runaway begins before the phonon energy loss peaks}

\section{A threshold in the wrong place}

Take electrons of band mass $0.07$ electron masses that lose energy to polar optical phonons of energy $0.035$ eV, in a lattice at temperature $0.025$ eV. In the balance equations derived below, no steady state survives above a field of $3.83\times10^{-5}$ V/\AA. At that field the electron temperature is $0.085$ eV and each electron gives the lattice $0.123$ eV/ps. Yet hotter electrons can give more: along the curve of steady states the loss peaks at $0.141$ eV/ps, at $0.209$ eV. Why do the electrons run away while their loss is still rising?

The loss does have a maximum against temperature, and this is part of the explanation. The other part is friction. Around the threshold it weakens as the electrons heat, so a given field delivers more power. The threshold is set by both.

\section{Model and coupling}

Algebra is in atomic units, and temperatures are energies. The electrons are nondegenerate, in a parabolic band of mass $m$. The phonons have one energy $w_0$ and stay at the lattice temperature $T_L$, with occupation $N=1/(e^{w_0/T_L}-1)$. The electron distribution is assumed to be a Maxwellian of temperature $T$ shifted by a drift velocity $v$. The force $F$ is the magnitude of charge times field and points along the drift.

The coupling follows from electrostatics. A static charge with Fourier component $\rho_q$ adds to the phonon energy $w_0a_q^\dagger a_q$ a term $M_q\rho_q^*a_q+\text{h.c.}$ Completing the square lowers the energy by $|M_q|^2|\rho_q|^2/w_0$. This must equal the electrostatic energy removed by ionic screening, the difference between screening by $\varepsilon_\infty$ and by $\varepsilon_0$:
\begin{equation}
\frac{|M_q|^2}{w_0}=\frac12\frac{4\pi}{Vq^2}\kappa,\qquad
\kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}
\;\Rightarrow\;|M_q|^2=\frac{2\pi w_0\kappa}{Vq^2}.
\end{equation}
The factor $1/q^2$ marks a long-range force and favours small momentum transfers.

\section{One electron: energy and momentum separated}

An electron of momentum $\mathbf k$ emits a phonon $\mathbf q$ if $kq\mu/m-q^2/2m=w_0$, where $\mu$ is the cosine of the angle between them. With $\sum_q\to V\int q^2dq\,d\mu/4\pi^2$, the golden rule gives the emission rate, apart from the factor $N+1$,
\begin{equation}
W_e=w_0\kappa\int dq\,d\mu\;\delta\!\left(\frac{kq\mu}{m}-\frac{q^2}{2m}-w_0\right)
=w_0\kappa\,\frac mk\int\frac{dq}{q}.
\end{equation}
From here on, momenta are in $\sqrt{mw_0}$, velocities in $\sqrt{w_0/m}$, energies in $w_0$, rates in $\kappa\sqrt{mw_0}$ and forces in $\kappa mw_0$; also $t=T/w_0$.

The condition $\mu\le1$ reads $q^2-2kq+2\le0$, so $q$ runs from $k-s$ to $k+s$ with $s=\sqrt{k^2-2}$. Since $(k-s)(k+s)=2$,
\begin{equation}
W_e=\frac{L_e}{k},\qquad L_e=\ln\frac{k+s}{k-s}=2\ln\frac{k+s}{\sqrt2}.
\end{equation}
Each emission removes the momentum $q\mu=(1+q^2/2)/k$ along $\mathbf k$. The rate of momentum loss is therefore
\begin{equation}
M_e=\frac1{k^2}\int_{k-s}^{k+s}\frac{dq}{q}\left(1+\frac{q^2}2\right)=\frac{L_e+ks}{k^2},
\end{equation}
because $\int q\,dq/2=[(k+s)^2-(k-s)^2]/4=ks$.

For absorption, $kq\mu+q^2/2=1$, and $q$ runs from $p-k$ to $p+k$ with $p=\sqrt{k^2+2}$. The momentum gained is $(1-q^2/2)/k$. The same integrals, with a minus sign to turn gain into loss, give
\begin{equation}
W_a=\frac{L_a}{k},\quad L_a=\ln\frac{p+k}{p-k},\quad M_a=\frac{kp-L_a}{k^2}.
\end{equation}

For a fast electron the two kinds of loss part company. The net energy loss $(N+1)W_e-NW_a$ tends to $2\ln(\sqrt2k)/k$ and falls with speed: the logarithm from small $q$ grows too slowly to offset $1/k$. The momentum loss $(N+1)M_e+NM_a$ tends to the constant $2N+1$ and comes from large $q$, that is, from deflection. Absorption gives energy back but still deflects, so it enters the first with a minus sign and the second with a plus sign.

\section{The balance equations}

Write $\mathbf k=\mathbf v+\mathbf c$, where each component of $\mathbf c$ is Gaussian with variance $t$, and let $w=1-qv\mu$, with $\mu$ now measured from the drift. Emission requires $\mathbf c\cdot\hat{\mathbf q}=(w+q^2/2)/q$, and absorption requires $(w-q^2/2)/q$. Averaging the delta function gives the Gaussian density at these values divided by $q$. The net emission rate $\Gamma$ and the friction force $R$ are
\begin{align}
\Gamma&=\int\frac{dq}{q}\int_{-1}^1d\mu\;g,\qquad R=\int\frac{dq}{q}\int_{-1}^1d\mu\;q\mu\,g,\\
g&=\frac{(N+1)e^{-(w+q^2/2)^2/2tq^2}-Ne^{-(w-q^2/2)^2/2tq^2}}{\sqrt{2\pi t}}.
\end{align}
With time $\tau$ in units of $1/(\kappa\sqrt{mw_0})$, momentum balance is $dv/d\tau=F-R$. The mean energy is $v^2/2+3t/2$, and it changes at the rate $Fv-\Gamma$. Subtracting $v\,dv/d\tau=v(F-R)$ leaves
\begin{equation}
\frac32\frac{dt}{d\tau}=vR-\Gamma .
\end{equation}
A steady state needs $F=R$ and $vR=\Gamma$. The second condition fixes $v$ at each $t$, and the first then gives the force $F(t)$ that sustains that temperature.

\section{First contribution: the energy loss}

Set $v=0$, so $w=1$. The exponents become
\begin{equation}
-\frac{(1\pm q^2/2)^2}{2tq^2}=-\frac1{2tq^2}-\frac{q^2}{8t}\mp\frac1{2t}.
\end{equation}
Let $q^2=2e^u$ and $y=1/2t$. The first two terms add to $-y\cosh u$, and $dq/q=du/2$. Since $\int_{-\infty}^{\infty}(du/2)\,e^{-y\cosh u}=K_0(y)$, a modified Bessel function, and the angle gives a factor 2,
\begin{equation}
P(t)=\frac{2K_0(y)}{\sqrt{2\pi t}}\left[(N+1)e^{-y}-Ne^{y}\right].
\label{P}
\end{equation}
With $(N+1)/N=e^{w_0/T_L}$ the bracket equals $Ne^{-y}(e^{w_0/T_L}-e^{w_0/T})$. It vanishes at $T=T_L$ and is positive above. For $t\gg1$ the bracket tends to 1 and $K_0(y)\to\ln(2/y)-\gamma$, with $\gamma$ Euler's constant, so
\begin{equation}
P\to\frac{2}{\sqrt{2\pi t}}\left(\ln4t-\gamma\right).
\end{equation}
A continuous function that is zero at $T_L$, positive above it and tends to zero at infinity has a maximum. Well below the maximum, heating chiefly opens the emission channel; well above it, faster electrons emit less often.

In the example the maximum is $0.141$ eV/ps at $T=0.234$ eV, and it is very flat. At $1.12$ eV, nearly five times hotter, the loss is still $0.113$ eV/ps, only 20\% below the peak. A decline this gentle does not by itself place a threshold at $0.085$ eV.

\section{Second contribution: the friction}

For small drift, expand $g$ to first order in $w-1=-qv\mu$. Differentiating the exponents at $w=1$ gives $-(1/tq^2\pm1/2t)$, with the upper sign for emission. The factor $\int\mu^2d\mu=2/3$ then leaves $R=\nu v$ with
\begin{multline}
\nu=\frac{2}{3\sqrt{2\pi t}}\int q\,dq\;e^{-y\cosh u}\left[(N+1)e^{-y}\left(\frac1{tq^2}+\frac1{2t}\right)\right.\\
\left.-Ne^{y}\left(\frac1{tq^2}-\frac1{2t}\right)\right].
\end{multline}
The $1/tq^2$ terms integrate to $K_0/t$ as before. For the others $q\,dq=e^udu$ and $\int e^{u-y\cosh u}du=2K_1(y)$, which gives $K_1/t$. Hence
\begin{equation}
\nu=\frac{2}{3t\sqrt{2\pi t}}\left[(N+1)e^{-y}(K_1+K_0)+Ne^y(K_1-K_0)\right].
\label{nu}
\end{equation}
Since $K_1>K_0$, absorption adds to friction, as it did for one electron. For $t\gg1$, $K_1\to1/y=2t$ dominates and
\begin{equation}
\nu\to\frac{4(2N+1)}{3\sqrt{2\pi t}} .
\end{equation}

This law has a simple reading. Each fast electron loses momentum at the constant rate $2N+1$ along its own direction $\hat{\mathbf k}$. The friction on the whole gas is $2N+1$ times the mean of $\hat{\mathbf k}$. A small drift makes that mean $v\langle2/k\rangle/3$, because the divergence of $\hat{\mathbf k}$ is $2/k$. The hotter the gas, the less a given drift aligns it, and the forces on different electrons cancel more completely.

\section{Weighing the two}

At small drift the steady state has $F=\nu v$ and $\nu v^2=P$, so
\begin{equation}
F^2=\nu P,\qquad
2\,\frac{d\ln F}{d\ln t}=\frac{d\ln\nu}{d\ln t}+\frac{d\ln P}{d\ln t}.
\label{F2}
\end{equation}
The force is largest where the rise of the loss just balances the fall of the friction. If $\nu$ is falling there, $P$ must still be rising. In the hot limit
\begin{equation}
F^2\to\frac{4(2N+1)}{3\pi}\,\frac{\ln4t-\gamma}{t},
\label{hot}
\end{equation}
which tends to zero, so the force needed to hold a temperature eventually declines. At fixed force the heating $F^2/\nu$ grows as $\sqrt t$, while the loss falls as $\ln t/\sqrt t$.

The conclusion about the loss does not need small drift. On any steady branch the loss is $Fv$, so
\begin{equation}
d(Fv)=F\,dv+v\,dF=F\,dv\quad\text{where }dF=0 .
\end{equation}
If the drift velocity still increases with temperature at the force maximum, the loss increases there too.

The full branch is computed without expanding in $v$. The one-electron rates and momentum losses are averaged over the drifted Maxwellian by Gauss--Legendre quadrature, and $vR=\Gamma$ is solved for $v$ by bracketing. The remaining parameters are $\varepsilon_\infty=11$ and $\varepsilon_0=13$.
\begin{center}
\begin{tabular}{cccc}
$T$ (eV) & $F$ ($10^{-5}$ eV/\AA) & $mv^2/2$ (eV) & loss (eV/ps)\\
0.04 & 3.11 & 0.0093 & 0.067\\
0.06 & 3.71 & 0.0154 & 0.103\\
0.10 & 3.81 & 0.0231 & 0.130\\
0.20 & 3.41 & 0.0343 & 0.141\\
0.40 & 2.81 & 0.0462 & 0.135\\
0.80 & 2.22 & 0.0584 & 0.120
\end{tabular}
\end{center}

The identity $F^2=(F/v)(Fv)$ splits each change of force into friction per unit velocity and loss. From $0.04$ to $0.06$ eV the loss grows by a factor $1.53$, and $F/v$, found from the force and the square root of the drift energy, is multiplied by $0.93$. The product is $1.42$, so the force rises by $\sqrt{1.42}=1.19$. From $0.10$ to $0.20$ eV the loss grows only by a factor $1.09$ while $F/v$ is multiplied by $0.73$. The product is $0.80$, and the force is multiplied by $\sqrt{0.80}=0.89$. Friction has won although the loss is still growing.

Two thought experiments weigh the parts further. Keep this loss curve but freeze $F/v$ at its threshold value. The largest force would then sit at the loss maximum and be higher by $\sqrt{0.141/0.123}=1.07$. So the loss maximum alone would produce a runaway, some 7\% higher in field but at more than twice the temperature. Conversely, let the loss saturate instead of falling. By the same identity a decreasing $F/v$ would still make $F$ decrease. The maximum of the loss is thus sufficient at fixed friction, but it is not necessary once friction falls.

\section{The critical field}

In scaled units $F$ depends only on $t$ and $N$, so the critical force has the form
\begin{equation}
F_c=\kappa\,m\,w_0\;\phi(w_0/T_L).
\end{equation}
Here $\kappa=1/11-1/13=0.01399$. One atomic unit of force is a hartree per bohr, and the scale is $\kappa mw_0=6.475\times10^{-5}$ eV/\AA. Maximizing $F$ along the branch gives $\phi=0.592$, hence
\begin{equation}
F_c=0.592\times6.475\times10^{-5}=3.83\times10^{-5}\ \text{eV/\AA},
\end{equation}
a field of $3.83$ kV/cm. The temperature there is $0.085$ eV and the drift energy $0.0205$ eV. In scaled units $v=\sqrt{2\times0.0205/0.035}=1.08$, and the loss is $Fv=0.592\times1.08=0.64$. The unit of power is $w_0$ per time unit, $0.035/0.182=0.192$ eV/ps, which returns $0.123$ eV/ps.

The small-drift formula (\ref{F2}), with (\ref{P}) and (\ref{nu}), has its maximum at $3.78\times10^{-5}$ eV/\AA, 1.3\% below the full value. Its critical temperature, $0.098$ eV, is 16\% too high. The ratio $mv^2/T$ at threshold is $0.49$, so the expansion does not guarantee such a close field. The temperature is more sensitive because the maximum is flat: at $0.06$ eV the force is only 3\% below its peak. Near $T_L$ the formula is not controlled at all. There $P$ is proportional to $T-T_L$, itself of order $v^2$, and the neglected drift correction to $\Gamma$ is of the same order. In the limit of high electron temperature it becomes exact, since $v^2=P/\nu$ grows only as $\ln t$ and $v^2/t\to0$. At $T=0.80$ eV, $t=22.9$ and $2N+1=1.65$, so (\ref{hot}) gives $F=0.348$, or $2.25\times10^{-5}$ eV/\AA, against $2.22\times10^{-5}$ in the table.

A warmer lattice raises the threshold slightly. For $T_L=0.035$ eV it is $4.07\times10^{-5}$ eV/\AA, 6\% higher. More phonons increase the friction (\ref{nu}). They also reduce the net loss, since the bracket in (\ref{P}) is $e^{-y}-2N\sinh y$. The two effects partly cancel.

\section{What happens on either side}

Suppose the drift adjusts quickly to the temperature and is small. With $v=F/\nu$ the energy equation becomes
\begin{equation}
\frac32\frac{dt}{d\tau}=\frac{F^2}{\nu}-P=\frac{F^2-F_b^2(t)}{\nu},
\end{equation}
where $F_b^2=\nu P$ is the branch. Below the threshold, a given $F$ crosses the branch twice. Electrons cool between the crossings and heat outside them. The colder crossing is therefore stable and the hotter one unstable. Above the maximum $F^2>F_b^2$ everywhere, and heating never stops. Once the loss is negligible, this gives $dt/d\tau\propto\sqrt t$, so the temperature grows as the square of time. By then the drift no longer adjusts quickly, because its relaxation time $1/\nu$ and the heating time both grow as $\sqrt t$. The square law survives in the full equations: with $v\propto\tau$ and $t\propto\tau^2$ the ratio $v/\sqrt t$ is constant, and so is the friction force. Only the prefactor changes.

The full pair of equations, integrated numerically from nearly zero drift and $T=T_L$, shows the same two outcomes, settling and runaway. At $0.9F_c$ the crossings lie at $0.048$ and $0.189$ eV, and the electrons settle at $0.048$ eV. At $1.1F_c$ they pass $0.70$ eV after $14.6$ ps. The unstable crossing also shows that a gas prepared hot enough can run away below $F_c$. In the full equations this crossing is a saddle point, so the temperature needed depends on the initial drift: a gas that starts without drift cools while its drift builds up, and must start hotter than the crossing.

\section{Removing the long range}

Replace $1/q^2$ by a constant, as for a short-range optical coupling. The emission integral becomes $\int q\,dq/k=2s$, and absorption gives $2p$. Final directions are now isotropic, so each event removes on average the whole momentum $k$. In the hot limit, dropping the common factor 2, $P\to\langle k\rangle$. A small drift changes the distribution by the factor $1+\mathbf k\cdot\mathbf v/t$, so
\begin{equation}
\nu\to\frac{2N+1}{3t}\langle k^3\rangle=\frac43(2N+1)\langle k\rangle,
\end{equation}
using $\langle k^3\rangle=4t\langle k\rangle$ for a Maxwellian. Both contributions now grow as $\sqrt t$, and $F=\sqrt{\nu P}$ grows as $\sqrt t$.

The full balance equations with this coupling give a force that rises throughout the computed range, by a factor $16.9$ from $0.035$ to $2.1$ eV. This exceeds $\sqrt{60}=7.7$ mainly because the net loss is suppressed at the cold end of the range, where absorption returns nearly two thirds of the energy emitted. With everything else unchanged, the runaway is gone. In this comparison it comes from the factor $1/q^2$, which keeps the loss and the friction from growing as $\sqrt t$.

\section{Where the result fails}

The shape of the distribution is an assumption. It is best justified when electrons collide with one another more often than with phonons, yet the density must stay low enough for nondegenerate statistics and unscreened coupling. In the example these demands conflict. At the threshold an electron emits or absorbs about seven phonons per picosecond, and by a rough estimate Coulomb collisions become as frequent only above $10^{18}$ cm$^{-3}$, where degeneracy and screening matter. The Maxwellian is therefore an idealization here. A different shape changes $\phi$: a narrow beam with energy well above $w_0$, for instance, would keep its directions aligned and feel more friction than a hot gas with the same drift.

The sharp threshold itself depends on this assumption. A fast electron loses momentum at the constant rate $2N+1$, so its direction relaxes at the rate $(2N+1)/k$. The field then heats it at a rate proportional to $F^2k$, while its energy loss falls as $\ln k/k$. At any field, a sufficiently fast electron therefore gains energy on average. Unless collisions among the electrons restore the Maxwellian, the fast tail can run away below $F_c$ as well.

The claims of a single branch and a single force maximum rest on a numerical scan for these parameters, from $1.1T_L$ to $60w_0$. A much colder lattice needs its own scan.

In a crystal the runaway is not endless. Transfer to other valleys, nonparabolic bands, acoustic phonons and impact ionization are absent here, and they matter increasingly as the electrons heat. The parameters of the example are close to those of GaAs, whose upper valleys lie about $0.3$ eV above the band edge. About a tenth of the electrons exceed that energy already at the threshold, and nearly half at the loss maximum. For such a crystal the loss maximum, the unstable crossing and the hotter rows of the table describe the model, not the material. Nor should $F_c$ be read as the threshold of negative differential mobility in GaAs, which lies at a similar field but arises from transfer to the upper valleys. Phonons driven out of equilibrium would also alter both contributions. The critical field marks where polar phonons cease to hold an electron gas that is kept Maxwellian, not the temperature it finally reaches.
